Dear colleague,

You asked how the linewidth of the bright exciton in monolayer WSe₂ responds when one condition is changed: the temperature, the position of the lower-lying excitons, or the size of the pair. A small model gives the signs and the sizes.

## The vertex and the width

Let $N$ be the number of unit cells. In the Tamm-Dancoff basis an exciton of momentum $Q$ is

$$|S,Q\rangle=\sum_{vck}A^{SQ}_{vck}\,c^\dagger_{c,k+Q}c_{v,k}|0\rangle ,\qquad \sum_{vck}|A^{SQ}_{vck}|^2=1 .$$

The electron-phonon coupling is $N^{-1/2}\sum g_{mn\nu}(k,q)\,c^\dagger_{m,k+q}c_{n,k}(b_{q\nu}+b^\dagger_{-q\nu})$. Taken between two excitons, it gives

$$G_{S'S\nu}(Q,q)=\sum_{vcc'k}A^{S',Q+q\,*}_{vc'k}A^{SQ}_{vck}\,g_{c'c\nu}(k+Q,q)-\sum_{vv'ck}A^{S',Q+q\,*}_{v'c,k-q}A^{SQ}_{vck}\,g_{vv'\nu}(k-q,q).$$

The minus sign comes from reordering the fermion operators when the hole moves. To second order in the coupling, on shell, with harmonic phonons and few excitons, the Fan-Migdal self-energy $\Sigma$ gives the full width at half maximum $\Gamma=-2\,\mathrm{Im}\,\Sigma$:

$$\Gamma_{SQ}=\frac{2\pi}{N}\sum_{S'\nu q}|G_{S'S\nu}|^2\big[(n+1)\,\delta(E_{SQ}-E_{S',Q+q}-\hbar\omega)+n\,\delta(E_{SQ}-E_{S',Q+q}+\hbar\omega)\big].$$

Here $n=1/(e^{\hbar\omega/k_BT}-1)$, and $\omega$ belongs to the mode $\nu q$. The first term is phonon emission, the second absorption.

## The model

The bright exciton starts at $Q=0$. An intervalley exciton lies $\Delta$ below it, with the same hole and the electron in another valley. A spin-dark exciton also lies below. The coupling conserves spin, and each exciton has one parabolic band of mass $M=m_e+m_h$ and the same envelope $e^{-r/\lambda}$ in the pair separation $r$. Two dispersionless phonons act: an intervalley one of energy $\hbar\omega$, with constant coupling $g$ to the electron, and a polar one of energy $\hbar\omega_L$, with the same constant coupling $g_p$ in both bands, which scatters within the bright band.

A momentum transfer $P$, measured from the valley separation, kicks the relative motion by $\beta_hP$ if the electron scatters and by $\beta_eP$ in magnitude if the hole does, with $\beta_{e,h}=m_{e,h}/M$. The overlap after a kick $\kappa$ is

$$F(\kappa)=\left(1+\kappa^2\lambda^2/4\right)^{-3/2}.$$

For the intervalley phonon only the electron term survives, because the hole term leaves the electron in its valley. With the cell area $A_c=\sqrt3a^2/2$ and the constant density of states of a two-dimensional parabolic band,

$$\Gamma_{iv}=\gamma\left[\frac{(n+1)\,\theta(\Delta-\hbar\omega)}{\big(1+(\Delta-\hbar\omega)/U\big)^3}+\frac{n}{\big(1+(\Delta+\hbar\omega)/U\big)^3}\right],\quad \gamma=\frac{g^2MA_c}{\hbar^2},\quad U=\frac{2\hbar^2}{M\beta_h^2\lambda^2}.$$

For the polar phonon both terms survive and nearly compensate at small $q$:

$$G_p=g_p\big[F(\beta_hq)-F(\beta_eq)\big]\approx-\tfrac38\,g_p\lambda^2q^2(\beta_h-\beta_e).$$

It vanishes at $q\to0$: a uniform potential shifts electron and hole states alike. Even a coupling growing as $1/q$ would leave a vertex proportional to $q$. From $Q=0$ this phonon can only be absorbed within the bright band, so

$$\Gamma_p=\gamma_p n_L\big[F(\beta_hq_L)-F(\beta_eq_L)\big]^2,\qquad \gamma_p=\frac{g_p^2MA_c}{\hbar^2},\qquad q_L=\frac{\sqrt{2M\hbar\omega_L}}{\hbar},$$

where $n_L$ is the occupation at $\hbar\omega_L$. The total is $\Gamma=\Gamma_{iv}+\Gamma_p$.

I give the model layer the in-plane lattice constant of bulk 2H-WSe₂, $a=$ 3.282 Å at 300 K (compiled value, arXiv:1605.07067). All other parameters are assumed: $m_e=$ 0.3 and $m_h=$ 0.5 free-electron masses, $\lambda=$ 1.5 nm, $\Delta=$ 40 meV, $\hbar\omega=$ 20 meV, $\hbar\omega_L=$ 30 meV, $g=$ 60 meV and $g_p=$ 100 meV. They give $\gamma=$ 3.53 meV and $U=$ 217 meV. At 300 K the width is 6.52 meV, of which the polar phonon supplies 0.0506 meV.

In each change below, everything not named is held fixed.

## Change 1: cool the layer to 50 K

**Reasoning.** Both occupations fall, so every term shrinks. Spontaneous emission into the lower intervalley exciton needs no thermal phonon. The line therefore narrows towards a floor, $\gamma/(1+(\Delta-\hbar\omega)/U)^3$, and not towards zero.

**Calculation.** The width falls from 6.52 to 2.75 meV. The floor is 2.71 meV.

## Change 2: raise the intervalley exciton, at 50 K

**Reasoning.** Moving it closer to the bright exciton reduces $\Delta$. While $\Delta>\hbar\omega$, the electron receives a smaller kick, the overlap improves and the line *broadens*. Once $\Delta<\hbar\omega$, emission is forbidden by energy conservation and the line narrows abruptly. The same direction of shift thus gives both signs.

**Calculation.** For an assumed new $\Delta$ of 25 meV, the width rises from 2.75 to 3.34 meV. For an assumed 15 meV, it drops to 0.0220 meV, carried by absorption alone.

## Change 3: enlarge the pair, at 300 K

**Reasoning.** Suppose different surroundings increase $\lambda$. A larger pair follows a kick of its electron less well, so the intervalley width falls. The polar vertex does the opposite: to leading order in $q$ it grows as $\lambda^2$, because the charges of electron and hole compensate less well. The sign of the total depends on which part changes more.

**Calculation.** For an assumed new radius of 2 nm:

| Part | Before (meV) | After (meV) |
|---|---|---|
| Intervalley | 6.47 | 5.06 |
| Polar | 0.0506 | 0.117 |
| Total | 6.52 | 5.18 |

The intervalley part decides, and the line narrows.

## Change 4: unbind the pair, at 300 K

**Reasoning.** For a free pair, $A$ is concentrated on one electron state and one hole state. At $q\neq0$ the electron term and the hole term lead to different final pairs, so their squares add without a cross term. The width becomes the sum of the electron and hole widths, and the compensation in the polar vertex is lost. The polar width must rise.

**Calculation.** With both carriers at their band edges, each can only absorb a polar phonon within its band:

$$\Gamma_e+\Gamma_h=\frac{g_p^2A_c}{\hbar^2}(m_e+m_h)\,n_L=\gamma_pn_L .$$

This is 4.47 meV, against 0.0506 meV for the bound pair. Binding multiplies the polar width by $[F(\beta_hq_L)-F(\beta_eq_L)]^2=$ 0.0113.

## Change 5: shift the spin-dark exciton

**Reasoning.** Its electron has the opposite spin to that of the bright exciton. The electron term would need a spin flip, and the hole term would need the same electron state in both excitons. Both vanish.

**Calculation.** $G=0$, so the change in width is zero at any temperature and for any shift.

For your measurement, the model therefore singles out Change 2: at 50 K, a line that first broadens and then narrows abruptly as $\Delta$ is reduced locates the point $\Delta=\hbar\omega$.